# Fixed compensation point and moving Fermi level in lithium-doped ZnO

## A hundredfold more lithium, four millielectronvolts

A model of ZnO is held at 1000 K under 760 Torr of oxygen while its lithium content is raised from \(7.9\times10^{15}\) to \(8.2\times10^{17}\) cm\(^{-3}\). The Fermi level falls from 1.053 to 1.049 eV above the valence-band edge. Earlier in the same series, a rise from \(1.1\times10^{13}\) to \(1.4\times10^{14}\) cm\(^{-3}\) lowers it from 1.350 to 1.153 eV. Why does lithium first move the Fermi level easily and then almost stop moving it?

Lithium on a zinc site, Li\(_{\rm Zn}\), is an acceptor. Lithium between the lattice sites, Li\(_i\), is a donor. The answer lies in how the two share the added atoms.

## The simplest case: two formation energies

Let \(E\) be the Fermi level measured from the valence-band edge \(E_v\). A defect of charge \(q\) (in units of \(e\)) that takes \(n_X\) atoms of element \(X\) from its reservoir has the formation energy

\[
E_{\rm form}=E_{\rm tot}({\rm defect})-E_{\rm tot}({\rm bulk})-\sum_X n_X\mu_X^{\rm abs}+q(E_v+E).
\]

The last term is the energy of the electrons given to the electron reservoir, or taken from it if \(q<0\). Write \(\mu_X^{\rm abs}=\mu_X^0+\mu_X\), where \(\mu_X^0\) refers to the pure metal for Li and Zn. From here on \(\mu_L\) and \(\mu_Z\) are the relative chemical potentials of lithium and zinc.

The interstitial Li\(_i^+\) has \(n_{\rm Li}=1\) and \(q=1\). The substitutional ion Li\(_{\rm Zn}^-\) has \(n_{\rm Li}=1\), \(n_{\rm Zn}=-1\) and \(q=-1\), because one zinc atom leaves the crystal. With all constants collected in \(a_i\) and \(a_s\),

\[
E_i=a_i-\mu_L+E,\qquad E_s=a_s-\mu_L+\mu_Z-E. \tag{1}
\]

Set \(E_i=E_s\). The term \(-\mu_L\) stands on both sides and drops out, leaving \(a_i+E=a_s+\mu_Z-E\). Hence

\[
E^*=\frac{a_s-a_i+\mu_Z}{2}. \tag{2}
\]

At fixed temperature and fixed \(\mu_Z\), this crossing does not depend on \(\mu_L\). Raising \(\mu_L\) lowers both lines by the same amount, so they cross at the same Fermi level but at a lower energy.

The condition on zinc matters, since \(dE^*/d\mu_Z=1/2\). If the crystal cannot exchange zinc or oxygen with its surroundings, the zinc displaced by lithium may change \(\mu_Z\), and the crossing then moves by half that change. Equation (2) also assumes that \(a_i\) and \(a_s\) do not depend on lithium content, which requires dilute defects.

## What makes the lithium term cancel

Consider two general species, \(j=1,2\), with \(m_j\) lithium atoms, charge \(q_j\) and energy \(b_j-m_j\mu_L+q_jE\). Equating the energies and collecting the terms in \(E\) gives

\[
E_{12}=\frac{b_1-b_2-(m_1-m_2)\mu_L}{q_2-q_1},\qquad q_1\ne q_2.
\]

The crossing is independent of \(\mu_L\) when \(m_1=m_2\), and otherwise it is not. Opposite charges alone are not enough.

As a contrasting case, take Li\(_{\rm Zn}^-\) as species 1 and a singly charged donor without lithium as species 2. Then \(m_1-m_2=1\) and \(q_2-q_1=2\), so the crossing has slope \(-1/2\) in \(\mu_L\). Adding lithium moves that crossing towards the valence band. This slope will reappear below, with holes in the place of the lithium-free donor.

## From equal energies to equal concentrations

Suppose \(n\) defects of formation energy \(E_f\) occupy \(M\) equivalent sites. Their free energy is \(nE_f-kT\ln[M!/(n!(M-n)!)]\). By Stirling's formula its derivative with respect to \(n\) is \(E_f+kT\ln[n/(M-n)]\). Setting this to zero gives \(n/(M-n)=e^{-E_f/kT}\), and for \(n\ll M\) the concentration is the site density times \(e^{-E_f/kT}\).

Let \(N_i\) and \(N_s\) be the site densities, including any weight from internal states or vibrational entropy. The concentrations of Li\(_i^+\) and Li\(_{\rm Zn}^-\) are then

\[
c_i=N_ie^{-E_i/kT},\qquad c_s=N_se^{-E_s/kT}.
\]

From (1) and (2), \(E_i-E_s=2(E-E^*)\). Therefore

\[
\frac{c_s}{c_i}=\frac{N_s}{N_i}e^{2(E-E^*)/kT}=e^{2(E-E_{\rm eq})/kT},
\]
\[
E_{\rm eq}=E^*+\frac{kT}{2}\ln\frac{N_i}{N_s}. \tag{3}
\]

Equal concentrations thus occur at \(E_{\rm eq}\), which differs from the energy crossing when the weights differ. Both points are independent of \(\mu_L\). If, for example, the interstitial has \(3k\) more vibrational entropy, \(N_i\) gains a factor \(e^3\) and \(E_{\rm eq}\) rises by \(1.5kT=129\) meV at 1000 K. The position is altered, but not its independence of lithium.

The example has one interstitial site per zinc site and equal weights, so \(E_{\rm eq}=E^*\).

## Adding electrons and holes

The actual Fermi level follows from charge neutrality. With nondegenerate carriers,

\[
p=N_ve^{-E/kT},\qquad n=N_ce^{-(E_g-E)/kT},
\]

where \(N_v,N_c\) are the effective band densities and \(E_g\) is the gap. To display the dependence on lithium, define

\[
\lambda=e^{\mu_L/kT},\quad A_i=N_ie^{-a_i/kT},\quad A_s=N_se^{-(a_s+\mu_Z)/kT},
\]

together with \(n_0=N_ce^{-E_g/kT}\) and \(x=e^{E/kT}\). Then \(c_i=\lambda A_i/x\), \(c_s=\lambda A_sx\), \(p=N_v/x\) and \(n=n_0x\). Neutrality, \(p+c_i=n+c_s\), reads

\[
\frac{N_v+\lambda A_i}{x}=x(n_0+\lambda A_s).
\]

Multiply by \(x\), divide by the bracket on the right and take the logarithm:

\[
E=\frac{kT}{2}\ln\frac{N_v+\lambda A_i}{n_0+\lambda A_s}. \tag{4}
\]

For \(\lambda\to0\) this is the intrinsic level, \(E_g/2+(kT/2)\ln(N_v/N_c)\). For large \(\lambda\) it tends to \((kT/2)\ln(A_i/A_s)\), which is \(E_{\rm eq}\). The derivative of the fraction with respect to \(\lambda\) is

\[
\frac{A_in_0-A_sN_v}{(n_0+\lambda A_s)^2},
\]

whose sign does not depend on \(\lambda\). The Fermi level therefore moves in one direction, from the intrinsic level towards a compensation point that stays still.

Neutral Li\(_{\rm Zn}\) and neutral Li\(_{\rm Zn}\)–Li\(_i\) pairs hold lithium but carry no charge. At given chemical potentials they change the total lithium content and leave (4) unchanged.

## Reading the series

The model parameters lie in the rough regime of ZnO: \(E_g=3.4\) eV, electron and hole masses 0.25 and 0.6 \(m_e\), and \(4.2\times10^{22}\) zinc sites per cm\(^3\). The defect energies \(a_i=-2.6\) eV and \(a_s=2.0\) eV are chosen round values. At 1000 K, \(kT=0.0862\) eV, \(N_v=7.1\times10^{19}\) and \(N_c=1.9\times10^{19}\) cm\(^{-3}\). The oxygen pressure fixes \(\mu_Z=-2.502\) eV, as derived in the next section. Thus

\[
E^*=\frac{2.0+2.6-2.502}{2}=1.049\ {\rm eV}.
\]

The following values come from a numerical root search on the neutrality condition, with Fermi–Dirac carriers and with occupied sites excluded. The lithium content counts Li\(_i^+\), Li\(_{\rm Zn}^-\) and neutral Li\(_{\rm Zn}\).

| \(\mu_L\) (eV) | Li (cm\(^{-3}\)) | \(E\) (eV) |
|---:|---:|---:|
| −5.351 | \(1.1\times10^7\) | 1.757 |
| −4.551 | \(8.0\times10^{10}\) | 1.723 |
| −3.751 | \(1.1\times10^{13}\) | 1.350 |
| −3.351 | \(1.4\times10^{14}\) | 1.153 |
| −2.951 | \(7.9\times10^{15}\) | 1.053 |
| −2.551 | \(8.2\times10^{17}\) | 1.049 |

Equation (4) explains three regimes. In the first row lithium is negligible and the level is intrinsic. In the third and fourth rows \(\lambda A_s\gg n_0\) but \(\lambda A_i\ll N_v\), so that

\[
E\simeq\frac{kT}{2}\ln\frac{N_v}{\lambda A_s}=\frac{kT}{2}\ln\frac{N_v}{A_s}-\frac{\mu_L}{2}.
\]

Here the acceptors are balanced by holes, which contain no lithium, and the slope is \(-1/2\). The table gives \((1.153-1.350)/0.400=-0.49\). This regime needs other donors well below the hole density, which is \(10^{13}\) cm\(^{-3}\) in the third row: \(10^{13}\) cm\(^{-3}\) of them already change the slope to \(-0.57\), and \(10^{14}\) cm\(^{-3}\) to \(-0.88\). With a fixed \(10^{15}\) cm\(^{-3}\) of them the acceptors in these rows are balanced by the donors, the slope is \(-1\), and the step between the last two rows is 15 meV instead of 4 meV; with \(10^{16}\) cm\(^{-3}\) it is 95 meV.

In the last two rows the interstitials have taken over from the holes. Their ratio is \(c_i/p=\lambda A_i/N_v\), whatever the Fermi level. At \(\mu_L=-2.951\) eV,

\[
\frac{c_i}{p}=\frac{4.2\times10^{22}}{7.1\times10^{19}}e^{-0.351/0.0862}\simeq10.
\]

Since \(n_0\) is negligible, (4) puts the Fermi level above \(E^*\) by \((kT/2)\ln(1+1/10)\simeq4\) meV. Further lithium can remove no more than this remainder. That is the small change with which the series began.

## Oxygen pressure as a control

Equilibrium with ZnO requires \(\mu_Z+\mu_O=H_{\rm ZnO}\), where \(\mu_O\) is measured per atom from O\(_2\) at 0 K. The formation enthalpy is taken as −3.6 eV, and the temperature dependence of the solids is neglected. This is not a small term: turning Li\(_i^+\) into Li\(_{\rm Zn}^-\) adds one oxygen atom to the solid, and a Debye estimate of its thermal free energy (Debye temperature 400 to 800 K) would lower \(E^*\) by 0.1 to 0.2 eV at 1000 K. It can be regarded as absorbed in the chosen \(a_s-a_i\) at this one temperature.

For an ideal gas of molecules with thermal wavelength \(\Lambda\) and internal partition function \(z\), the chemical potential per molecule is \(kT\ln[P\Lambda^3/(kTz)]\). One atom carries half of it:

\[
\mu_O=\frac{kT}{2}\ln\frac{P\Lambda^3}{kTz}. \tag{5}
\]

The factor \(z\) is the product of three spin states, \(T/(2\theta_r)\) for rotation and \((1-e^{-\theta_v/T})^{-1}\) for vibration. Rough temperatures \(\theta_r=2.1\) K and \(\theta_v\simeq2300\) K give \(\mu_O=-1.098\) eV at 760 Torr. Then \(\mu_Z=-3.6+1.098=-2.502\) eV, the value used above.

Because \(\mu_Z=H_{\rm ZnO}-\mu_O\), equations (2) and (5) give

\[
\frac{dE^*}{d\ln P}=-\frac12\,\frac{d\mu_O}{d\ln P}=-\frac{kT}{4}.
\]

At 1000 K this is −50 meV per decade of pressure. Lowering the pressure from 760 to 0.01 Torr, at the same temperature, moves \(E^*\) from 1.049 to 1.291 eV. Oxygen-rich growth lowers the compensation point because it makes zinc sites easier to empty. Growth temperature is a control of similar strength: at 760 Torr, raising it by 100 K lifts \(E^*\) by 63 meV through \(\mu_O\) alone, or by 34 to 43 meV when the Debye term above is included.

## The solubility limit

Lithium oxide forms when \(2\mu_L+\mu_O\) reaches its formation enthalpy \(H_{\rm Li_2O}\), taken as −6.2 eV. At 760 Torr the limit is \(\mu_L=(-6.2+1.098)/2=-2.551\) eV, the last row of the table. In equilibrium, more lithium then makes more Li\(_2\)O and leaves \(\mu_L\) unchanged.

Let \(E_c\) be the common formation energy at the crossing. Half the sum of the two energies in (1) is

\[
E_c=\frac{a_s+a_i+\mu_Z}{2}-\mu_L.
\]

At the limit, \(\mu_L=(H_{\rm Li_2O}-\mu_O)/2\), while \(\mu_Z=H_{\rm ZnO}-\mu_O\). On substitution \(-\mu_O/2\) from zinc cancels \(+\mu_O/2\) from lithium:

\[
E_c=\frac{a_s+a_i+H_{\rm ZnO}-H_{\rm Li_2O}}{2}. \tag{6}
\]

The reaction behind this is

\[
{\rm Li_2O}+{\rm Zn_{Zn}}\rightarrow{\rm Li_{Zn}^-}+{\rm Li}_i^++{\rm ZnO},
\]

which exchanges no oxygen gas. Oxygen pressure moves the compensation point along the energy axis, but leaves the solubility of the compensated ion pair unchanged in this model.

The numbers give \(E_c=(2.0-2.6-3.6+6.2)/2=1.000\) eV. Each ion then has a concentration near \(4.2\times10^{22}e^{-1.000/0.0862}\simeq3.8\times10^{17}\) cm\(^{-3}\). Holes number \(3.7\times10^{14}\) cm\(^{-3}\), about a thousandth of this, which is why neutrality lies so close to \(c_i=c_s\).

## Cooling to the temperature of use

A device works at room temperature, where these defects may no longer equilibrate. Suppose that cooling from \(T=1000\) K to \(T'=300\) K freezes every defect in place, while electrons still redistribute. The neutral acceptors, unimportant for neutrality during growth, now matter.

Let \(\varepsilon=0.7\) eV be the acceptor level, where neutral and negative Li\(_{\rm Zn}\) have equal formation energies. Let \(g=8\) be the weight of the neutral state: its hole may sit on any of four oxygen neighbours, taken here as equivalent, with either spin. In wurtzite the axial neighbour differs from the three basal ones; a splitting of 35 meV in its favour would make \(g\) depend on temperature. With \(\varepsilon\) kept as the level of the axial state, this lowers the quenched level found below by 14 meV; with the mean of the four levels kept at \(\varepsilon\), it raises it by 5 meV. The concentration \(c_0\) of neutral acceptors obeys

\[
\frac{c_0}{c_s}=g\,e^{(\varepsilon-E)/kT}. \tag{7}
\]

At the solubility limit this is \(8e^{-0.349/0.0862}\simeq0.14\), or \(c_0=5.3\times10^{16}\) cm\(^{-3}\).

After the quench there are \(c_s+c_0\) acceptors and \(c_i\) donors. If free carriers are few at \(T'\), exactly enough acceptors are ionized to balance the donors, so \(c_i\) are negative. The rest are neutral:

\[
c_s+c_0-c_i=c_0+p-n,
\]

where growth neutrality, \(c_s-c_i=p-n\), has been used. If \(p-n\) is small beside both \(c_0\) and \(c_i\), the ratio of neutral to ionized acceptors is still \(c_0/c_s\). Apply (7) at both temperatures, with the same \(g\) and \(\varepsilon\). The factor \(g\) cancels, and equating the exponents gives

\[
\frac{\varepsilon-E'}{T'}=\frac{\varepsilon-E}{T},
\qquad
E'=\varepsilon+\frac{T'}{T}(E-\varepsilon). \tag{8}
\]

For \(T'=T\) this returns \(E'=E\), as it must. For \(T'\to0\) it tends to the acceptor level, as expected for a partly filled level when the Coulomb fields of the frozen ions are ignored. Once \(E\) has reached the compensation point and the growth holes are few beside \(c_0\), \(E'\) is independent of lithium content too. The second condition is the stricter one. At \(\mu_L=-2.951\) eV the growth level is within 4 meV of \(E^*\), but \(p\) is about two thirds of \(c_0\), and the frozen neutrality condition gives \(E'=0.790\) eV instead of the 0.806 eV of (8).

Here \(E'=0.7+0.3(1.049-0.7)=0.805\) eV. Numerical solution of the frozen neutrality condition gives the same value to the millielectronvolt and a hole density of \(3.6\times10^5\) cm\(^{-3}\). With an assumed mobility of 5 cm\(^2\)/Vs, the resistivity \(1/(ep\mu_h)\) is \(3.5\times10^{12}\) ohm cm. This counts holes only; for a migration barrier as low as 0.6 eV, hopping of the unpaired Li\(_i^+\) ions would conduct about as well. The material is insulating although it holds \(8\times10^{17}\) lithium atoms per cm\(^3\).

Reducing the lithium activity \(\lambda\) tenfold at growth changes the quenched hole density to \(3.8\times10^5\) cm\(^{-3}\), a slight increase. The growth holes are then about 7% of \(c_0\), instead of 0.7%, so the correction \(p-n\) dropped in (8) becomes visible.

## Where the lithium independence fails

Interstitial lithium can move during cooling and bind to Li\(_{\rm Zn}^-\), so the frozen state is a limiting case. A rough capture-rate estimate, with an assumed migration barrier of 0.6 to 1.0 eV, an attempt frequency of \(10^{13}\) s\(^{-1}\) and the 0.56 eV binding estimated below, leaves 1 to 16% of the interstitials unpaired after cooling at 1 K/s and 13 to 68% at \(10^4\) K/s. In the limit where every donor is paired and the pairs are inert, \(N=c_0+p-n\simeq5.4\times10^{16}\) cm\(^{-3}\) uncompensated acceptors remain. Let \(p'\) and \(N_v'\) be the hole density and band density at \(T'\). Neutrality requires \(p'\) ionized acceptors. Since \(p'\ll N\), (7) gives

\[
\frac{N}{p'}=g\,e^{(\varepsilon-E')/kT'},\qquad e^{-E'/kT'}=\frac{p'}{N_v'}.
\]

Insert the second relation into the first and solve:

\[
p'^2=\frac{NN_v'}{g}e^{-\varepsilon/kT'}.
\]

This gives \(p'=3.7\times10^{11}\) cm\(^{-3}\) and \(E'=0.446\) eV. The hole density is a million times higher than without pairing, though still small. This limit requires far fewer unpaired donors than holes, which at 300 K takes a binding energy of about 1 eV or more. With the 0.56 eV estimated below, pairing equilibrium leaves about \(10^{15}\) cm\(^{-3}\) donors unpaired, and \(p'\) is only about \(1.5\times10^{8}\) cm\(^{-3}\), some 400 times the unpaired value. At the shorter distances of the real lattice, the same point-charge estimate gives 0.74 eV if the interstitial sits midway between zinc planes (six sites at 0.23 nm) and 0.85 eV for the nearest sites if it sits midway between oxygen planes (three at 0.20 nm, three at 0.27 nm), and \(p'\) between \(4\times10^{9}\) and \(2\times10^{10}\) cm\(^{-3}\). In the compensated regime \(N\) grows in proportion to \(\lambda\), so in the fully paired limit \(p'\) grows as \(\lambda^{1/2}\); with partial pairing the exponent over a decade of \(\lambda\) is 0.4 to 0.5. Lithium then does influence the quenched Fermi level, even though the growth compensation point was fixed.

Pairing during growth is less disruptive. A point-charge estimate at 0.3 nm with relative permittivity 8.5 gives a binding energy of 0.56 eV. With six neighbouring positions, there are about \(1.5\times10^{16}\) pairs per cm\(^3\). The number is sensitive to the distance: in wurtzite ZnO the six nearest octahedral sites lie 0.20 to 0.27 nm from a zinc site, and the same estimate at those distances gives \(1\) to \(2\times10^{17}\) pairs per cm\(^3\), which the lithium content in the table does not include. They are neutral and do not enter (4).

Screening between the ions does depend on lithium content. At the solubility limit the Debye length is 7.3 nm, and each ion's energy is lowered by about 12 meV. To this order the lowering goes as \(q^2\), the same for both ions, so it cancels in (2). It does not cancel in (6) or (7): included self-consistently, it raises each ion concentration from \(3.8\) to \(4.4\times10^{17}\) cm\(^{-3}\). The smaller neutral fraction alone would raise the quenched Fermi level by about 4 meV. The frozen ions, however, also spread the acceptor levels by 35 to 40 meV, more than \(kT'\), and when the holes redistribute among these levels in a point-charge picture the quenched level stays within a millielectronvolt or two of 0.805 eV. The cancellation need not survive at concentrations where the ions interact at short range.

## The model beside real ZnO

Lithium-doped ZnO is known as a highly resistive material rather than a good p-type conductor, and the model lies on that side. Its resistivity should not be taken as a prediction: it depends exponentially on \(\varepsilon\) and \(E^*\), the defect energies were chosen, and real films have surface and grain-boundary paths. An error of 0.2 eV in \(a_s-a_i\) moves \(E^*\) by 0.1 eV. If the gap narrows by 0.5 eV at 1000 K, split evenly between the band edges with the defect energies held on the original scale, the Fermi level at the solubility limit lies 0.80 eV above the moved valence edge instead of 1.05 eV. The holes are then about 18 times more numerous, so the last 0.4 eV of \(\mu_L\) moves the Fermi level by 44 meV instead of 4 meV. Tripling \(N_v\), to allow roughly for the three close valence bands, would by itself give 11 meV, and 78 meV together with the narrowing; heavier, direction-dependent masses would add to this, a factor of 4.5 giving 16 meV by itself. With lithium and free carriers as the only charges, the approach to a fixed point remains, but the figure of 4 meV belongs to the chosen parameters. The narrowing also bears on (8), which takes \(\varepsilon\) as the same at both temperatures on the scale of the defect energies. If the acceptor level instead follows the valence edge up by 0.25 eV during growth, \(c_0/c_s\) rises from 0.14 to 2.5, and the quenched level falls to 0.73 eV with \(6.5\times10^6\) holes per cm\(^3\).

Real ZnO also contains other donors. A fixed \(10^{17}\) cm\(^{-3}\) of them during growth raises the Fermi level at the solubility limit. The rise is only 11 meV, because lithium redistributes and compensates most of them. This needs lithium well in excess of the donors. At \(\mu_L=-2.951\) eV the same donors raise the level by 280 meV, and with a total of \(8\times10^{16}\) lithium atoms per cm\(^3\) it lies near 2.8 eV. Native donors are not fixed: a doubly charged donor without lithium, such as the oxygen vacancy, multiplies as \(E\) falls, and its crossing with Li\(_{\rm Zn}^-\) has slope \(-1/3\) in \(\mu_L\). With one such site per zinc site and a formation energy of 1.2 eV at \(E^*\), the step between the last two rows is 84 meV; with 0.7 eV the level at the solubility limit is 1.17 eV and the compensation point is not reached. The 4 meV step needs this energy to be well above 1.6 eV, which is assumed here and not shown for ZnO. Donors that enter after the defects have frozen meet no response from lithium. In this example, more than about \(5.4\times10^{16}\) cm\(^{-3}\) of them would use up the neutral acceptors and leave electrons over. Growth in high oxygen pressure lowers the compensation point if equilibrium is maintained, but a low point still gives few holes at room temperature when the acceptor level is deep.

Numerical values quoted here were computed with a short program.
